**Full-depletion gate swing of a thin p-type SnO film**

The program tests $V_{fd}=qNt/C+qNt^2/(2\varepsilon)$, where $N$ is the acceptor density, $t$ the film thickness, $\varepsilon$ the film permittivity, $C$ the gate capacitance per area and $q$ the elementary charge. For 20 nm, $10^{18}$ cm⁻³, relative permittivity 15 and 100 nF/cm² it prints 3.4456 V. It integrates the Poisson–Boltzmann equation from the back face and asserts that the swing, extrapolated to zero thermal voltage, agrees with the formula within 1 mV. It also asserts that the depletion-width formula holds within 0.5 % for two partly depleted films at 3 K. At 300 K the full solution leaves 1.96 % of the holes at $V_{fd}$, and the closed estimate of 1.94 % is asserted to lie within 10 % of it. For a 40 nm film, beyond the thickness limit of about 30 nm, the program asserts that the electron layer keeps more than a tenth of the holes in place; the output shows 22.9 %. A rough interface-trap density of $5\times10^{12}$ cm⁻²eV⁻¹ adds about 1.9 V, and this linear estimate is asserted to agree within 3 % with an integral over Fermi occupations.

## Numerical check

```python
# Result under test: the gate swing from flat band that fully depletes a
# p-type film (depletion approximation, no field at the back face) is
#     V_fd = q N t / C + q N t^2 / (2 eps)
# N acceptor density, t film thickness, eps film permittivity,
# C gate capacitance per area.  SI units inside, engineering units printed.
# Independent road: the Poisson-Boltzmann equation integrated from the back
# face, in u = q psi / kT and xi = x / L, with L the Debye length.
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw, expit

q, kB, hbar, m0 = sc.e, sc.k, sc.hbar, sc.m_e
N = 1e18 * 1e6            # acceptors, m^-3
t = 20e-9                 # film thickness, m
eps_r = 15.0
eps = eps_r * sc.epsilon_0
C = 100e-9 * 1e4          # gate capacitance, F/m^2
gap = 0.7                 # rough SnO gap, eV
T_room = 300.0


def swing(width, permittivity=eps):
    """Gate swing that depletes a given width."""
    return q * N * width / C + q * N * width**2 / (2 * permittivity)


def width_at(V):
    """Depletion width at a given gate swing."""
    a = eps / C
    return -a + math.sqrt(a * a + 2 * eps * V / (q * N))


def band_density(T, mass=1.0):
    """Effective density of states, m^-3."""
    return 2 * (mass * m0 * kB * T / (2 * math.pi * hbar**2))**1.5


def debye(T):
    return math.sqrt(eps * kB * T / (q * q * N))


def electron_ratio(T, mass=1.0):
    """Flat-band electron density divided by N."""
    return (band_density(T, mass) / N)**2 * math.exp(-gap * q / (kB * T))


def film(u0, T, thick=t, electrons=True, mass=1.0, rtol=1e-9):
    """Back potential u0 -> gate swing (V), surface potential (V),
    hole sheet and electron sheet (m^-2)."""
    vt, L = kB * T / q, debye(T)
    r = electron_ratio(T, mass) if electrons else 0.0

    def rhs(xi, y):
        u = y[0]
        up = min(u, 60.0) if r > 0 else 0.0
        return [y[1], -math.expm1(-u) + r * math.expm1(up),
                math.exp(-u), r * math.exp(up)]

    def runaway(xi, y):
        return y[0] - 40.0 if r > 0 else -1.0
    runaway.terminal = True
    s = solve_ivp(rhs, (0, thick / L), [u0, 0, 0, 0], method="DOP853",
                  rtol=rtol, atol=1e-20, first_step=1e-3, events=runaway)
    assert s.status >= 0
    if s.status == 1:     # electron layer beyond any voltage of interest
        return 1e3, 40 * vt, s.y[2, -1] * N * L, 1e25
    u, du, holes, elec = s.y[:, -1]
    return vt * u + eps * vt * du / (L * C), vt * u, holes * N * L, elec * N * L


def at_swing(V, T, thick=t, **options):
    """Solve for the film state at a prescribed gate swing."""
    f = lambda z: film(math.exp(z), T, thick, **options)[0] - V
    z = brentq(f, math.log(1e-6), math.log(6.0), xtol=1e-10)
    return math.exp(z), film(math.exp(z), T, thick, **options)


# Depletion-approximation result
V_ox = q * N * t / C
psi_dep = q * N * t**2 / (2 * eps)
V_fd = swing(t)

# Test: zero-thermal-voltage limit of the full equation.  The leading error
# goes as sqrt(T), so T and T/4 are combined to remove it.
V_cold = [film(math.log(2), T, electrons=False)[0] for T in (1.0, 0.25)]
V_limit = 2 * V_cold[1] - V_cold[0]
assert abs(V_limit - V_fd) < 1e-3
assert abs(V_cold[1] - V_fd) < abs(V_cold[0] - V_fd)

# Test: width formula on partly depleted films, nearly cold
width_rows = []
for z in (-25.0, -12.0):
    V, _, holes, _ = film(math.exp(z), 3.0, electrons=False)
    w_full, w_formula = t - holes / N, width_at(V)
    assert 0.1 * t < w_full < 0.95 * t
    assert abs(w_full / w_formula - 1) < 5e-3
    width_rows.append((V, w_full, w_formula))

# Hole tail at room temperature, full solution and closed estimate
vt, L = kB * T_room / q, debye(T_room)
u_back, (_, psi_s, holes, elec) = at_swing(V_fd, T_room)
tail = holes / (N * t)
g = L * math.sqrt(math.pi / 2)
saved = q * N * g * (1 / C + (t - L * math.sqrt(2 / math.pi)) / eps)
y_est = lambertw(saved / vt).real
tail_est = g / t * math.exp(-y_est)
assert abs(tail_est / tail - 1) < 0.10
assert elec < 1e-2 * holes
V_loose = film(u_back, T_room, rtol=1e-6)[0]
assert abs(V_loose - V_fd) < 1e-4
tail_hot = at_swing(V_fd, 350.0)[1][2] / (N * t)

# Swing that leaves one per cent of the holes
u_one = brentq(lambda u: film(u, T_room)[2] / (N * t) - 0.01, 1.0, 8.0)
V_one = film(u_one, T_room)[0]


def emptiest(mass):
    """Film state with the fewest carriers of both signs."""
    def total(u):
        s = film(u, T_room, mass=mass)
        return math.log(s[2] + s[3])
    best = minimize_scalar(total, bounds=(2.0, 11.0), method="bounded")
    return film(best.x, T_room, mass=mass)


low1, low2 = emptiest(1.0), emptiest(2.0)
ratio1, ratio2 = (N * t / (s[2] + s[3]) for s in (low1, low2))
assert low1[1] < gap      # no overlap of valence and conduction bands

# Thickness limit set by the electron layer, tried on a film beyond it
psi_inv = -vt * math.log(electron_ratio(T_room))
t_max = math.sqrt(2 * eps * psi_inv / (q * N))
thick = 40e-9
assert t < t_max < thick
left_with = at_swing(swing(thick), T_room, thick)[1][2] / (N * thick)
left_without = at_swing(swing(thick), T_room, thick,
                        electrons=False)[1][2] / (N * thick)
assert left_with > 0.1 and left_with > 3 * left_without

# Interface traps: linear estimate against summed Fermi occupations
D_it = 5e12               # rough, per cm^2 and eV
V_trap = q * D_it * 1e4 * psi_dep / C
fermi = vt * math.log(band_density(T_room) / N)
change = quad(lambda E: expit((fermi + psi_dep - E) / vt)
              - expit((fermi - E) / vt), 0, gap, points=[fermi, fermi + psi_dep])[0]
V_trap_sum = q * D_it * 1e4 * change / C
assert abs(V_trap_sum / V_trap - 1) < 0.03

# Positive back-face charge depletes part of the film from behind
back_charge = 1e11        # per cm^2
V_back = swing(t - back_charge * 1e4 / N)

# Degeneracy: Fermi level from the Fermi-Dirac integral against Boltzmann
fill = N / band_density(T_room)
half = lambda eta: 2 / math.sqrt(math.pi) * quad(
    lambda s: 2 * s * s * expit(eta - s * s), 0, 8)[0]
eta = brentq(lambda e: half(e) - fill, -10, 2)
shift_fd = vt * (eta - math.log(fill))

# Dielectric field and tunnelling (direct WKB quadrature)
k_ox, barrier, m_tun, E_bd = 3.9, 3.0, 0.4, 10.0
t_ox = k_ox * sc.epsilon_0 / C
F_ox = V_ox / t_ox
reach = min(barrier / F_ox, t_ox)
action = quad(lambda x: math.sqrt(max(2 * m_tun * m0 * q * (barrier - F_ox * x), 0))
              / hbar * 1e-9, 0, reach)[0] * 1e9
log_T = -2 * action / math.log(10)
assert F_ox * 1e-8 < E_bd
F_film = q * N * t / eps

print(f"film thickness: {t*1e9:.0f} nm")
print(f"acceptor density: {N*1e-6:.1e} cm^-3")
print(f"relative permittivity of film: {eps_r:.0f}")
print(f"gate capacitance: {C*1e5:.0f} nF/cm2")
print(f"acceptor sheet density: {N*t*1e-4:.2e} cm^-2")
print(f"depleted charge: {q*N*t*100:.4f} uC/cm2")
print(f"dielectric drop: {V_ox:.4f} V")
print(f"film drop: {psi_dep:.4f} V")
print(f"full-depletion swing: {V_fd:.4f} V")
print(f"dielectric share of swing: {100*V_ox/V_fd:.1f} %")
print(f"cold limit of full equation: {V_limit:.4f} V")
for V, a, b in width_rows:
    print(f"swing {V:.3f} V: width full {a*1e9:.3f}, formula {b*1e9:.3f} nm")
print(f"temperature: {T_room:.0f} K; kT/q: {vt*1e3:.2f} mV")
print(f"Debye length: {L*1e9:.2f} nm")
print(f"back potential at V_fd: {u_back:.3f} kT/q")
print(f"back potential, closed estimate: {y_est:.3f} kT/q")
print(f"surface potential at V_fd, full: {psi_s:.4f} V")
print(f"holes left at V_fd, 300 K: {100*tail:.2f} %")
print(f"holes left, closed estimate: {100*tail_est:.2f} %")
print(f"holes left at V_fd, 350 K: {100*tail_hot:.2f} %")
print(f"electron/hole sheet ratio at V_fd: {elec/holes:.1e}")
print(f"swing shift with looser integration: {abs(V_loose-V_fd):.1e} V")
print(f"swing leaving 1 % of holes: {V_one:.3f} V")
print(f"rough gap: {gap:.1f} eV")
print(f"swing at fewest carriers: {low1[0]:.3f} V")
print(f"surface potential there: {low1[1]:.3f} V")
print(f"flat-band/minimum carriers, mass 1: {ratio1:.0f}")
print(f"flat-band/minimum carriers, mass 2: {ratio2:.0f}")
print(f"bending for electron density N: {psi_inv:.3f} V")
print(f"thickness limit for full depletion: {t_max*1e9:.1f} nm")
print(f"{thick*1e9:.0f} nm film, formula swing: {swing(thick):.3f} V")
print(f"holes left there with electrons: {100*left_with:.1f} %")
print(f"holes left there without electrons: {100*left_without:.2f} %")
print(f"rough trap density: {D_it:.0e} cm^-2 eV^-1")
print(f"extra swing from traps, linear: {V_trap:.3f} V")
print(f"extra swing from traps, summed: {V_trap_sum:.3f} V")
print(f"swing including traps (linear): {V_fd+V_trap:.2f} V")
print(f"back-face charge: +{back_charge:.0e} cm^-2")
print(f"swing with back-face charge: {V_back:.3f} V")
print(f"swing with film permittivity 12: {swing(t, 12*sc.epsilon_0):.3f} V")
print(f"hole density / band density: {fill:.4f}")
print(f"Fermi-level shift by degeneracy: {shift_fd*1e3:.2f} meV")
print(f"dielectric permittivity {k_ox}: thickness {t_ox*1e9:.1f} nm")
print(f"dielectric field: {F_ox*1e-8:.3f} MV/cm")
print(f"rough breakdown field: {E_bd:.0f} MV/cm")
print(f"peak field in film: {F_film*1e-8:.3f} MV/cm")
print(f"tunnel barrier {barrier:.0f} eV, mass {m_tun}: log10 T = {log_T:.0f}")
print("success")
```

Printed output:

```
film thickness: 20 nm
acceptor density: 1.0e+18 cm^-3
relative permittivity of film: 15
gate capacitance: 100 nF/cm2
acceptor sheet density: 2.00e+12 cm^-2
depleted charge: 0.3204 uC/cm2
dielectric drop: 3.2044 V
film drop: 0.2413 V
full-depletion swing: 3.4456 V
dielectric share of swing: 93.0 %
cold limit of full equation: 3.4456 V
swing 1.371 V: width full 8.297, formula 8.298 nm
swing 2.417 V: width full 14.315, formula 14.316 nm
temperature: 300 K; kT/q: 25.85 mV
Debye length: 4.63 nm
back potential at V_fd: 2.723 kT/q
back potential, closed estimate: 2.704 kT/q
surface potential at V_fd, full: 0.3040 V
holes left at V_fd, 300 K: 1.96 %
holes left, closed estimate: 1.94 %
holes left at V_fd, 350 K: 2.25 %
electron/hole sheet ratio at V_fd: 4.2e-04
swing shift with looser integration: 2.2e-10 V
swing leaving 1 % of holes: 3.497 V
rough gap: 0.7 eV
swing at fewest carriers: 3.613 V
surface potential there: 0.408 V
flat-band/minimum carriers, mass 1: 1107
flat-band/minimum carriers, mass 2: 393
bending for electron density N: 0.533 V
thickness limit for full depletion: 29.7 nm
40 nm film, formula swing: 7.374 V
holes left there with electrons: 22.9 %
holes left there without electrons: 0.89 %
rough trap density: 5e+12 cm^-2 eV^-1
extra swing from traps, linear: 1.933 V
extra swing from traps, summed: 1.925 V
swing including traps (linear): 5.38 V
back-face charge: +1e+11 cm^-2
swing with back-face charge: 3.262 V
swing with film permittivity 12: 3.506 V
hole density / band density: 0.0398
Fermi-level shift by degeneracy: 0.36 meV
dielectric permittivity 3.9: thickness 34.5 nm
dielectric field: 0.928 MV/cm
rough breakdown field: 10 MV/cm
peak field in film: 0.241 MV/cm
tunnel barrier 3 eV, mass 0.4: log10 T = -105
success
```
